\section{Theorem}

Hartree atomic units are used. Let $N(\mathbf p)$ be the number of electrons per $d^3p$, summed over spin, in the ground state of an unpolarised system with density $n(\mathbf r)$. Let $N_{\rm KS}(\mathbf p)$ be the same quantity computed from the occupied Kohn-Sham orbitals. For the interacting uniform gas of density $n$, let $\nu(p;n)$ be the mean occupation of one plane-wave spin state, and put
\begin{equation}
k_F=(3\pi^2 n)^{1/3},\qquad \delta\nu(p;n)=\nu(p;n)-\theta(k_F-p).
\end{equation}
In the local-density approximation (LDA),
\begin{equation}
N(\mathbf p)=N_{\rm KS}(\mathbf p)+\Delta N(\mathbf p),\qquad
\Delta N(\mathbf p)=\frac{1}{4\pi^3}\int d^3r\,\delta\nu\big(p;n(\mathbf r)\big).
\label{LP}
\end{equation}
This correction moves electrons in momentum space without changing their number, and it carries the correlation kinetic energy:
\begin{align}
\int d^3p\,\Delta N(\mathbf p)&=0, \label{zero}\\
\int d^3p\,\frac{p^2}{2}\,\Delta N(\mathbf p)&=\int d^3r\,n\,t_c(n)=T_c^{\rm LDA},
\qquad t_c=-\frac{d(r_s\varepsilon_c)}{dr_s}. \label{tc}
\end{align}
Here $\varepsilon_c$ is the correlation energy per electron of the uniform gas and $4\pi r_s^3/3=1/n$.

\textbf{Assumptions.} The interacting and Kohn-Sham ground states are non-degenerate, the density is representable in both systems, and the energies below are differentiable in the strength $\lambda$ of a probe. Lemma 1 is exact under these assumptions. The local approximation enters at one marked place.

A correction is needed because the Kohn-Sham construction fixes only the diagonal of the one-body density matrix $\gamma(\mathbf r,\mathbf r')$, whereas
\begin{equation}
N(\mathbf p)=\frac{1}{(2\pi)^3}\int d^3r\,d^3r'\,\gamma(\mathbf r,\mathbf r')\,e^{-i\mathbf p\cdot(\mathbf r-\mathbf r')}
\end{equation}
depends on the off-diagonal part as well.

\section{Lemma 1: the exact correction}

Take a bounded real function $g(\mathbf p)$ and the probe $\hat G=\sum_i g(\hat{\mathbf p}_i)$, whose expectation value is $\int gN\,d^3p$. With $\hat W$ the electron repulsion, define
\begin{equation}
F^\lambda[n]=\min_{\Psi\to n}\langle\Psi|\hat T+\lambda\hat G+\hat W|\Psi\rangle,\qquad
T_s^\lambda[n]=\min_{\Phi\to n}\langle\Phi|\hat T+\lambda\hat G|\Phi\rangle .
\end{equation}
The first search runs over all wavefunctions of density $n$, the second over determinants. Define $E_{xc}^\lambda=F^\lambda-T_s^\lambda-E_H$, where $E_H[n]$ is the Hartree energy. The lemma states
\begin{equation}
\int d^3p\,g(\mathbf p)\,[N(\mathbf p)-N_{\rm KS}(\mathbf p)]
=\left.\frac{\partial E_{xc}^\lambda[n]}{\partial\lambda}\right|_{n,\,\lambda=0}. \label{exact}
\end{equation}

\textbf{Proof.} At $\lambda=0$ the minimiser in $F^0[n]$ is the true ground state $\Psi_0$: the external potential energy is the same for every wavefunction of density $n$, so minimising the total energy at this density means minimising $\hat T+\hat W$. Using $\Psi_0$ as a trial state at $\lambda\neq0$ gives
\begin{equation}
F^\lambda[n]-F^0[n]-\lambda\langle\Psi_0|\hat G|\Psi_0\rangle\le 0 ,
\end{equation}
with equality at $\lambda=0$. The left side has a maximum there, so its derivative vanishes and
\begin{equation}
\left.\partial_\lambda F^\lambda[n]\right|_0=\int gN\,d^3p .
\end{equation}
The same argument with the Kohn-Sham determinant gives $\partial_\lambda T_s^\lambda[n]|_0=\int gN_{\rm KS}\,d^3p$. The Hartree energy depends on $n$ alone and does not contain $\lambda$. Subtraction gives \eqref{exact}. $\square$

\textbf{A small exact case.} Three spinless fermions on a six-site ring, with hopping 1, repulsion 2/distance (distance measured the short way round the ring) and site potentials $0,\,0.5,\,-0.3,\,0.8,\,0.2,\,-0.6$ that make the density non-uniform, obey the same argument with lattice momenta $2\pi m/6$. For $m=1$ the exact occupation is $0.97358$ and the Kohn-Sham one $0.98294$. Their difference, $-0.00936$, agrees with the fixed-density derivative of the Hartree-exchange-correlation energy. For $m=0,2,3$ the differences are $-0.00093$, $+0.00956$ and $+0.00054$. Since $m=1$ and $m=2$ each stand for two momenta, the sum is zero to rounding.

\section{Lemma 2: the uniform gas and the local step}

Let $f_{xc}^\lambda(n)$ be the exchange-correlation energy per volume of the uniform gas in the presence of the probe. Its Kohn-Sham state at $\lambda=0$ is the filled Fermi sphere. There are $2\,d^3p/(2\pi)^3$ spin states per volume, so Lemma 1 per volume reads
\begin{equation}
\left.\frac{\partial f_{xc}^\lambda(n)}{\partial\lambda}\right|_0
=2\int\frac{d^3p}{(2\pi)^3}\,g(\mathbf p)\,\delta\nu(p;n). \label{gas}
\end{equation}

\textbf{Proof of \eqref{LP}.} The approximation is to treat each volume element as uniform gas, with the probe present:
\begin{equation}
E_{xc}^\lambda[n]\simeq\int d^3r\,f_{xc}^\lambda\big(n(\mathbf r)\big).
\end{equation}
Differentiating, and using \eqref{exact} on the left and \eqref{gas} on the right,
\begin{equation}
\int d^3p\,g\,[N-N_{\rm KS}]
=\int d^3p\,g(\mathbf p)\left[\frac{2}{(2\pi)^3}\int d^3r\,\delta\nu\big(p;n(\mathbf r)\big)\right].
\end{equation}
Because $g$ is arbitrary, the functions multiplying it are equal. The prefactor is $2/(8\pi^3)=1/(4\pi^3)$. $\square$

\textbf{Exchange contributes nothing to $\delta\nu$.} The exchange energy of a plane-wave determinant is a quadratic functional of its occupations. Its first variation is $\sum_{\mathbf k\sigma}\Sigma_x(k)\,\delta f_{\mathbf k\sigma}$, with $\Sigma_x$ the exchange energy of one state. A weak probe changes occupations only at the Fermi surface, where $\Sigma_x(k)=\Sigma_x(k_F)$ is constant. The variation is then $\Sigma_x(k_F)\sum\delta f=0$, since the number is fixed. Thus $f_{xc}^\lambda$ may be replaced by its correlation part in \eqref{gas}. This argument uses uniformity; in an inhomogeneous system exchange can contribute to the exact correction.

\section{Proof of the two integrals}

\textbf{Number.} The interacting and free gases at a point have the same density:
\begin{equation}
2\int\frac{d^3p}{(2\pi)^3}\,\nu=n=2\int\frac{d^3p}{(2\pi)^3}\,\theta(k_F-p).
\end{equation}
Hence $\int\delta\nu\,d^3p=0$ at every $\mathbf r$. Integrating \eqref{LP} over $\mathbf p$ first gives \eqref{zero}.

\textbf{Kinetic energy.} Define $t_c$ as the interacting minus the free kinetic energy per electron of the uniform gas,
\begin{equation}
n\,t_c=2\int\frac{d^3p}{(2\pi)^3}\,\frac{p^2}{2}\,\delta\nu(p;n). \label{tcdef}
\end{equation}
It is finite because both kinetic energies are. Multiplying \eqref{LP} by $p^2/2$ and integrating gives $\int n\,t_c\,d^3r$. It remains to express $t_c$ through $\varepsilon_c$.

Let $s=1+\lambda$ and consider $s\hat T+\hat W$, which is the probe $g=p^2/2$. This $g$ is unbounded, but the proof of Lemma 1 needs only that the minima exist and that $\langle\hat G\rangle$ is finite, and both hold here for $s>0$. Equations \eqref{gas} and \eqref{tcdef} then give $n\,t_c=\partial_\lambda f_{xc}^\lambda|_0$. With $\mathbf r=s\mathbf r'$ the kinetic operator becomes $\hat T'/s^2$ and the repulsion, including the neutralising background, becomes $\hat W'/s$. Therefore
\begin{equation}
s\hat T+\hat W=\frac1s\,(\hat T'+\hat W').
\end{equation}
In the primed lengths the density parameter is $r_s/s$, so the energy per electron is
\begin{equation}
\varepsilon^\lambda(r_s)=\frac1s\,\varepsilon\!\left(\frac{r_s}{s}\right).
\end{equation}
The free kinetic part, proportional to $r_s^{-2}$, becomes $s$ times its old value, as it must. The exchange part, proportional to $r_s^{-1}$, is unchanged, in accord with the preceding section. The remaining part is $\varepsilon_c^\lambda(r_s)=s^{-1}\varepsilon_c(r_s/s)$, and
\begin{equation}
t_c=\left.\frac{d\varepsilon_c^\lambda}{ds}\right|_{s=1}
=-\varepsilon_c-r_s\frac{d\varepsilon_c}{dr_s}=-\frac{d(r_s\varepsilon_c)}{dr_s}.
\end{equation}
This proves \eqref{tc}. $\square$

With $v_c=d(n\varepsilon_c)/dn$ and $n\,d/dn=-(r_s/3)\,d/dr_s$, one has $3v_c=3\varepsilon_c-r_s\varepsilon_c'$, so that $t_c=3v_c-4\varepsilon_c$. This form is convenient for a tabulated functional. Moreover $t_c\ge0$, because the filled sphere has the lowest kinetic energy at its density.

\textbf{Density-matrix form.} Let $\Delta B(\mathbf s)=\int d^3p\,\Delta N(\mathbf p)\,e^{i\mathbf p\cdot\mathbf s}$, the correction to $\int d^3r\,\gamma(\mathbf r+\mathbf s,\mathbf r)$. Then \eqref{zero} says $\Delta B(0)=0$, and \eqref{tc} says $-\tfrac12\nabla_s^2\Delta B(0)=T_c^{\rm LDA}$. The density is untouched, while the curvature of the density matrix away from its diagonal changes.

\section{Lemma 3: an explicit occupation in the RPA}

The theorem needs $\nu(p;n)$. The random-phase approximation (RPA) supplies one consistent with its own energy.

\textbf{Energy.} Scale the repulsion by $\eta$ at fixed density. Hellmann-Feynman gives $de/d\eta=\langle\hat W\rangle_\eta/V$, where $e$ is the energy per volume. With $v=4\pi/q^2$ and $\chi_\eta(q,iu)$ the density response, the density fluctuations are $\langle\rho_{\mathbf q}\rho_{-\mathbf q}\rangle/V=-\int\chi_\eta\,du/2\pi$. This holds because each excitation of energy $\omega$ enters $-\chi_\eta$ as $2\omega/(u^2+\omega^2)$, which integrates to one. Subtracting the first-order term leaves
\begin{equation}
e_c=-\frac12\int_0^1\!d\eta\int\!\frac{d^3q}{(2\pi)^3}\int_{-\infty}^{\infty}\!\frac{du}{2\pi}\,v\,(\chi_\eta-\chi_0).
\end{equation}
The RPA sets $\chi_\eta=\chi_0/(1-\eta v\chi_0)$. Since $\int_0^1 v\chi_0\,d\eta/(1-\eta v\chi_0)=-\ln(1-v\chi_0)$,
\begin{equation}
e_c=\frac12\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{du}{2\pi}\,\big[\ln(1-v\chi_0)+v\chi_0\big]. \label{rpa}
\end{equation}

\textbf{Variation.} Let $f_{\mathbf k}=\theta(k_F-k)$, $e_{\mathbf k}=k^2/2$ and $\Delta=e_{\mathbf k+\mathbf q}-e_{\mathbf k}$. The free response is
\begin{equation}
\chi_0=-2\int\!\frac{d^3k}{(2\pi)^3}\,f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})\,\frac{2\Delta}{u^2+\Delta^2}.
\end{equation}
Change $e_{\mathbf k}$ to $e_{\mathbf k}+\lambda g(k)$. An isotropic $g$ suffices because $\nu$ is isotropic, and for small $\lambda$ it leaves the filled sphere unchanged. Two derivatives are needed:
\begin{align}
D&\equiv\frac{\partial}{\partial\chi_0}\big[\ln(1-v\chi_0)+v\chi_0\big]
=v-\frac{v}{1-v\chi_0}=\frac{vA}{1+A},\qquad A=-v\chi_0>0,\\
K&\equiv\frac{\partial}{\partial\Delta}\,\frac{2\Delta}{u^2+\Delta^2}
=\frac{2(u^2-\Delta^2)}{(u^2+\Delta^2)^2}.
\end{align}
The change of $\Delta$ is $\lambda(g_{\mathbf k+\mathbf q}-g_{\mathbf k})$. In the term with $g_{\mathbf k+\mathbf q}$, rename $\mathbf k+\mathbf q$ as $\mathbf k$ and reverse $\mathbf q$; $K$ is even in $\Delta$ and does not change. The factor multiplying $-g_{\mathbf k}$ is then
\begin{equation}
f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})-f_{\mathbf k+\mathbf q}(1-f_{\mathbf k})=f_{\mathbf k}-f_{\mathbf k+\mathbf q}.
\end{equation}
The two minus signs cancel. Comparing $\delta e_c$ with $2\lambda\int g\,\delta\nu\,d^3k/(2\pi)^3$ gives
\begin{equation}
\delta\nu(k)=\frac12\int\!\frac{d^3q}{(2\pi)^3}\int\!\frac{du}{2\pi}\,D(q,iu)\,K(u,\Delta)\,(f_{\mathbf k}-f_{\mathbf k+\mathbf q}). \label{nu}
\end{equation}

\textbf{Sign.} Since $K=-\partial_u[2u/(u^2+\Delta^2)]$, integration by parts gives
\begin{equation}
\int DK\,du=\int\frac{\partial D}{\partial u}\,\frac{2u}{u^2+\Delta^2}\,du<0 ,
\end{equation}
because $A$, and with it $D$, falls as $|u|$ grows. Hence $\delta\nu<0$ inside the Fermi sphere and $\delta\nu>0$ outside. Screened density fluctuations promote electrons across the Fermi surface.

\textbf{Tail.} For $k\gg k_F$ the state $\mathbf k+\mathbf q$ must be filled, so $q\simeq k$ and $|\Delta|\simeq a=k^2/2$. Screening is weak there, and $D\simeq v^2(-\chi_0)\simeq v^2n\,2a/(u^2+a^2)$. From
\begin{equation}
\int\!\frac{du}{2\pi}\,\frac{2a}{u^2+a^2}\,\frac{2b}{u^2+b^2}=\frac{2}{a+b}
\end{equation}
the derivative with respect to $b$ at $b=a$ is $-1/(2a^2)$. With $\int f_{\mathbf k+\mathbf q}\,d^3q/(2\pi)^3=k_F^3/6\pi^2$ and $4a^2=k^4$,
\begin{equation}
\delta\nu\simeq\frac{k_F^3}{6\pi^2}\,\frac{v^2n}{4a^2}
=\frac{k_F^3}{6\pi^2}\,\frac{k_F^3}{3\pi^2}\,\frac{16\pi^2}{k^8}
=\frac{8k_F^6}{9\pi^2k^8}.
\end{equation}
The kinetic integrand therefore falls as $k^4k^{-8}=k^{-4}$ and converges.

\textbf{Consistency.} Under $e_{\mathbf k}\to s\,e_{\mathbf k}$ one has $\chi_0(q,iu)\to s^{-1}\chi_0(q,iu/s)$. Substituting $u=su'$ in \eqref{rpa} gives an overall factor $s$ and replaces $v$ by $v/s$, which is the scaling used for \eqref{tc}. At $r_s=3$ the second moment of \eqref{nu} and the derivative of the separately integrated energy \eqref{rpa} both give $t_c=0.0314$ hartree. The same calculation places 13.1\% of the electrons outside the Fermi sphere.

\section{Example: a model crystal}

Take the Kohn-Sham potential $2V_0\cos(Gx)$ with $V_0=0.03$ hartree and $G=1$ bohr$^{-1}$, and a mean density $r_s=3$, that is $n=3/(4\pi\cdot27)=0.00884$ bohr$^{-3}$. The external potential is taken to be the one that produces this Kohn-Sham potential. The density varies between $0.0061$ and $0.0119$ bohr$^{-3}$, and the local $k_F$ between $0.564$ and $0.706$ bohr$^{-1}$.

In a crystal of volume $\Omega$ the occupation per spin state is $4\pi^3N(\mathbf p)/\Omega$. By \eqref{LP} its correction is the cell average of $\delta\nu$. For $\mathbf p$ along $x$:
\begin{center}
\begin{tabular}{cccc}
$p$ (bohr$^{-1}$) & Kohn-Sham & correction & sum\\
0.0 & 0.993 & $-0.055$ & 0.938\\
0.2 & 0.989 & $-0.061$ & 0.927\\
0.4 & 0.999 & $-0.090$ & 0.909\\
0.8 & 0.010 & $+0.038$ & 0.048\\
1.2 & 0.002 & $+0.002$ & 0.004
\end{tabular}
\end{center}

The Kohn-Sham column is not monotonic, and band mixing accounts for this. At $p=0.2$ the potential couples the plane wave to $p-G=-0.8$. The energies are $0.02$ and $0.32$ hartree, and the upper band is empty, so about $(0.03/0.30)^2=0.01$ of the occupation is lost. The same weight appears at $p=0.8$. At $p=0.4$ the partner is $-0.6$, with energies $0.08$ and $0.18$ hartree. The two mixed levels lie at $0.13\pm\sqrt{0.05^2+0.03^2}=0.072$ and $0.188$ hartree, both below the chemical potential of $0.202$ hartree. Mixing between two filled bands removes no occupation.

At $p=0.8$ the correction is four times the Kohn-Sham value, but the ratio is particular to this weak potential: the Kohn-Sham value there is the band-mixing weight $\simeq(V_0/0.30)^2$, which grows as $V_0^2$.

The correction integrates to zero within quadrature error. Its second moment is
\begin{equation}
T_c=0.0315\ \text{hartree}=0.86\ \text{eV per electron},
\end{equation}
equal to the value obtained from the local RPA energy. Added to the Kohn-Sham kinetic energy, it gives $0.1277+0.0315=0.1592$ hartree per electron, an increase of 25\%.

The PW92 correlation functional at the same density gives $T_c=0.0187$ hartree. The RPA value is larger by the factor $0.0315/0.0187\simeq1.7$. The RPA omits exchange-type and short-range correlation diagrams, so its occupations illustrate the theorem and are not quantitative predictions. PW92 is itself a fitted uniform-gas energy used locally, not an exact result for the crystal.

The positive part of $\Delta N$ holds 9.9\% of the electrons. This is not the mean local promoted fraction: between the smallest and largest local $k_F$, positive shifts from dilute regions cancel negative shifts from dense ones. The positive part of an average cannot exceed the average of the positive parts.

\section{Where the local correction fails}

\textbf{Anisotropy.} Equation \eqref{LP} depends on $|\mathbf p|$ alone. In a crystal, all directional dependence of the corrected momentum density comes from $N_{\rm KS}$.

\textbf{Fermi surface.} In the uniform gas the jump of $\delta\nu$ at $k_F$ reduces the free step. In an inhomogeneous system the jumps sit at the local values of $k_F$ and are spread out by the average over $\mathbf r$. The sharp breaks of $N_{\rm KS}$ then keep their full Kohn-Sham size. The correction is unreliable in this range of momenta, which the table avoids.

\textbf{Rapid variation.} Gradient terms are absent. In the example $G$ exceeds the local $k_F$, so the density does not vary slowly on the scale $1/k_F$, and agreement of the two values of $T_c$ does not measure this error: both use the same local approximation.

\textbf{One electron.} Here $\hat W=0$ and the exact correction vanishes, since $N=N_{\rm KS}$. The unpolarised local formula still gives $\int n\,t_c\,d^3r>0$. This is a self-interaction error.

\textbf{Positivity.} Nothing in \eqref{LP} forces $N_{\rm KS}+\Delta N$ to be non-negative. A negative value signals that the local approximation has failed at that momentum.

The accompanying numerical check covers the exact identity on the ring, the uniform-gas integrals and tail, and both integrals for the crystal.

\section*{Output of the numerical check}
Only the program's output is given here, without the listing.
\begin{verbatim}
RING: 3 spinless fermions, 6 sites, hopping 1, repulsion 2/distance
site potential: [ 0.   0.5 -0.3  0.8  0.2 -0.6]
m (p=2 pi m/6) | KS occ. | exact occ. | difference | dE_Hxc/dlambda
0  0.981582  0.980655  -0.000928  -0.000928
1  0.982941  0.973580  -0.009362  -0.009362
2  0.019479  0.029034  +0.009555  +0.009555
3  0.013578  0.014119  +0.000541  +0.000541
UNIFORM GAS, RPA (energies in hartree per electron)
rs | eps_c | promoted fraction | net number | t_c moment | t_c energy
1  -0.07880  0.03369  +3.9e-08  0.05305  0.05305
3  -0.05276  0.13067  +2.7e-07  0.03138  0.03138
5  -0.04247  0.23503  +5.7e-07  0.02361  0.02361
rs=3: k/kF | occupation shift
0.0  -0.05354
0.5  -0.07197
0.9  -0.16319
1.1  +0.08555
1.5  +0.01115
2.0  +0.00145
tail at k=30 kF over its k^-8 limit: 1.0045
MODEL CRYSTAL
V0 = 0.03 hartree, G = 1.0 1/bohr, mean rs = 3.0
mean density = 0.008842 1/bohr^3
chemical potential = 0.20161 hartree
density min, max = 0.006062, 0.011902 1/bohr^3
local rs min, max = 2.717, 3.402
local kF min, max = 0.5641, 0.7063 1/bohr
p along x (1/bohr) | KS occ. | correction | corrected occ.
0.0  0.99294  -0.05468  0.93826
0.2  0.98855  -0.06149  0.92706
0.4  0.99889  -0.09023  0.90866
0.8  0.00965  +0.03849  0.04813
1.0  0.00353  +0.00875  0.01228
1.2  0.00180  +0.00243  0.00422
fraction in positive part of correction = 0.09857
net number in correction = +7.5e-08 per electron
KS kinetic energy = 0.12768 hartree per electron
T_c from correction = 0.03155 hartree per electron
T_c from correction = 0.858 eV per electron
T_c from local RPA energy = 0.03155 hartree per electron
T_c from PW92 = 0.01874 hartree per electron
done: every assertion held
\end{verbatim}
